# Why symmetric in-plane precession doubles the frequency of the resistance signal

Q: Suppose the free layer of a magnetic tunnel junction precesses in the film plane at a frequency $f$, swinging equally to both sides of the reference magnetization. Why should its resistance oscillate at $2f$?

A: The resistance does not record which side the magnetization is on. Let the unit vector $\mathbf m$ be the free-layer direction and $\mathbf p$ the reference direction. I assume that the resistance depends only on $c=\mathbf m\cdot\mathbf p$, the cosine of the angle between them. During one cycle $\mathbf m$ swings left, returns through the centre, swings right and returns. The cosine falls at both ends of the swing and recovers at both central passages, so the resistance completes two cycles while $\mathbf m$ completes one.

Q: That suggests a strong line at $2f$, but does it forbid a weak one at $f$?

A: For that we need the symmetry of the whole orbit. Let $x$ be the in-plane axis of the precession and $z$ the film normal. I treat the layer as one rigid magnetic moment without thermal noise. Its equation of motion is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\gamma a\,\mathbf m\times(\mathbf m\times\mathbf p)+\alpha\,\mathbf m\times\dot{\mathbf m},$$

$$\mathbf B_{\rm eff}=(B+B_k m_x,\;0,\;-B_d m_z).$$

Here $\gamma>0$ is the gyromagnetic ratio, $\alpha$ the damping constant, $B$ the applied field along $x$, $B_k$ the easy-axis field and $B_d$ the field that holds the moment in the plane. The spin torque has strength $a$, in tesla. Since $\mathbf m\times(\mathbf m\times\mathbf p)=\mathbf m(\mathbf m\cdot\mathbf p)-\mathbf p$, a positive $a$ pushes $\mathbf m$ away from $\mathbf p$.

Put $\mathbf p$ along $x$ and turn everything by half a turn about $x$: $S\mathbf m=(m_x,-m_y,-m_z)$. A rotation preserves cross products, $\mathbf B_{\rm eff}$ turns along with $\mathbf m$, and $S\mathbf p=\mathbf p$. Hence if $\mathbf m(t)$ solves the equation, so does $S\mathbf m(t)$.

Suppose both solutions run on the same closed orbit around $x$, with period $T=1/f$. They can then differ only by a time shift $\tau$: $S\mathbf m(t)=\mathbf m(t+\tau)$. Two half-turns restore $\mathbf m$, so $2\tau$ is a whole number of periods. The choice $\tau=0$ would require $m_y=m_z=0$ at all times, which is no precession. Therefore $\tau=T/2$, and

$$m_x(t+T/2)=m_x(t),\qquad m_{y,z}(t+T/2)=-m_{y,z}(t).$$

A half-period shift multiplies the $n$th Fourier component by $e^{in\pi}=(-1)^n$. So $m_x$ has only even harmonics, while $m_y$ and $m_z$ have only odd ones. With $c=m_x$, every function $R(c)$ also repeats after $T/2$. For such an orbit the line at $f$ is absent at any swing, even if $R(c)$ is nonlinear.

Q: When does that argument fail?

A: It fails when the half-turn produces a different orbit. If $\mathbf m$ circles the film normal with a constant positive $m_z$, the half-turned orbit has negative $m_z$. Then $m_x$ itself varies as $\cos\omega t$, with $\omega=2\pi f$, and the resistance contains $f$. The doubling belongs to orbits around the in-plane axis.

Q: If $\mathbf m$ moved on a circular cone around $\mathbf p$, the angle would never change. Where does the oscillation come from?

A: It comes from the flattening of the orbit. For small motion about $x$ take $m_x\approx1$ and define $B_1=B+B_k$. Leaving out damping and spin torque, the components of the field term are

$$\dot m_y=-\gamma(m_zB_1+B_dm_z)=-\gamma(B_1+B_d)m_z,\qquad \dot m_z=\gamma B_1m_y.$$

Differentiating the first equation and inserting the second gives $\ddot m_y=-\gamma^2B_1(B_1+B_d)m_y$. Hence

$$\omega=\gamma\sqrt{B_1(B_1+B_d)},\qquad m_y=u\cos\omega t.$$

The first equation then gives $m_z=-\dot m_y/[\gamma(B_1+B_d)]=v\sin\omega t$, with

$$\frac vu=\frac{\omega}{\gamma(B_1+B_d)}=\sqrt{\frac{B_1}{B_1+B_d}}.$$

The length of $\mathbf m$ is fixed, so to second order

$$m_x=\sqrt{1-m_y^2-m_z^2}\approx1-\tfrac12\left(u^2\cos^2\omega t+v^2\sin^2\omega t\right).$$

With $\cos^2\omega t=(1+\cos2\omega t)/2$ and $\sin^2\omega t=(1-\cos2\omega t)/2$ this becomes

$$m_x\approx1-\frac{u^2+v^2}{4}-\frac{u^2-v^2}{4}\cos2\omega t.$$

The signal is quadratic in the swing. It vanishes for a circle, $u=v$, which is the case $B_d=0$. When $B_d\gg B_1$, as in the example below, $v\ll u$ and the signal is close to its largest value for a given $u$.

Q: What changes when I tilt the reference layer?

A: Let $\mathbf p=(\cos\beta,\sin\beta,0)$. Then

$$c=m_x\cos\beta+m_y\sin\beta.$$

Now the two ends of the swing lie at different angles from $\mathbf p$: the end on the side of $\mathbf p$ is nearer to it than the other end. The resistance therefore needs a full period to repeat. If the orbit stays as it was, and $Y_1$ and $X_2$ are the amplitudes of $m_y$ at $f$ and of $m_x$ at $2f$, then

$$c_{1f}=Y_1\sin\beta,\qquad c_{2f}=X_2\cos\beta.$$

The two lines in $c$ are equal at $\tan\beta_*=X_2/Y_1$. For a small orbit this is $(u^2-v^2)/(4u)$, or nearly $u/4$ when the orbit is flat. A small tilt suffices because the fundamental is linear in the swing and the second harmonic is quadratic. A circular orbit tilted in this way gives a fundamental in $c$ and no second harmonic.

Q: But the spin torque also depends on $\mathbf p$. Does the orbit stay as it was?

A: Nearly, if you raise the voltage. The torque is linear in $\mathbf p$, so it splits into a part $a\cos\beta$ belonging to $x$ and a part $a\sin\beta$ belonging to $y$. The first part drives the precession.

To find its threshold, note that near $x$ this part adds $\gamma a\cos\beta\,(m_y,m_z)$ to $(\dot m_y,\dot m_z)$. Damping adds $\alpha(-\dot m_z,\dot m_y)$. For small $\alpha$ and $a$, I insert the undamped velocities into the damping term, which becomes $-\gamma\alpha\,(B_1m_y,\,(B_1+B_d)m_z)$. The growth rate of an oscillating pair is the mean of the two diagonal coefficients:

$$\Gamma=\gamma\left[a\cos\beta-\alpha\left(B_1+\tfrac12B_d\right)\right].$$

Precession starts from rest when $a\cos\beta$ exceeds $a_c=\alpha(B_1+B_d/2)$. Keeping the drive fixed therefore requires a voltage proportional to $1/\cos\beta$, if $a$ is proportional to voltage.

The $y$ part is different. At $\mathbf m=\hat{\mathbf x}$ it gives $\dot m_y=-\gamma a\sin\beta$. The field term balances this when $m_z=-a\sin\beta/(B_1+B_d)$, a small shift out of the plane.

Q: Can you put numbers on this for a realistic pillar?

A: I take rough typical values for an in-plane CoFeB/MgO/CoFeB junction: an ellipse of 80 nm by 65 nm, a free layer $t=2$ nm thick, $\mu_0M_s=1.5$ T, $B=50$ mT, $B_k=10$ mT, $B_d=0.8$ T and $\alpha=0.01$. Shape alone would give this ellipse $B_k\approx17$ mT and $B_d\approx1.3$ T. The smaller $B_d$ presumes a perpendicular interface anisotropy of about 0.5 T, so both fields are chosen inputs rather than consequences of the geometry. Then $B_1=0.06$ T and $B_1+B_d=0.86$ T. With $\gamma/2\pi=28.025$ GHz/T, the small-swing frequency is $28.025\sqrt{0.06\times0.86}=6.37$ GHz, and $v/u=\sqrt{0.06/0.86}=0.264$. The threshold is $a_c=0.01\,(0.06+0.40)$ T $=4.60$ mT. I set the drive 6 % above it, at 4.88 mT.

For the electrical side, let the conductance be linear in $c$, with $R_P$ the parallel resistance:

$$R=R_P\frac{1+\chi}{1+\chi c}.$$

The antiparallel state, $c=-1$, must have $R=R_P(1+\mathrm{TMR})$. This gives $\chi=\mathrm{TMR}/(2+\mathrm{TMR})$, or $1/3$ for a magnetoresistance of 100 %. A resistance-area product of 2 Ω µm² over 4084 nm² gives $R_P=490$ Ω.

Each electron delivers angular momentum $\eta\hbar/2$, and the layer holds $M_st/\gamma$ per area. Equating the rates gives $a=\eta\hbar J/(2eM_st)$. For equal electrodes of spin polarization $P$, $\chi=P^2$. At right angles the current carries polarization $P$, but at equal voltage it is smaller than the parallel current by the factor $1+P^2$. Referred to the parallel current density $J$, this makes $\eta=P/(1+P^2)=0.433$. The drive then needs $J=8.2$ MA/cm², or 0.163 V.

Q: What orbit results, and what would the resistance show?

A: I integrated the full equation with a fourth-order Runge–Kutta method until the motion had settled, then took Fourier components over one period. With $\mathbf p$ along $x$, the moment swings to 52° on either side at 5.85 GHz. The amplitudes are $Y_1=0.819$, $Z_1=0.224$ (that of $m_z$ at $f$) and $X_2=0.179$. The small-swing formula gives $(0.819^2-0.224^2)/4=0.155$, which is 13 % below the integrated $X_2$. Such a large swing is outside its range.

The resistance oscillates at 11.7 GHz with an amplitude of 24.5 Ω. At 5.85 GHz there is only a numerical residue of order $10^{-5}$ Ω.

For tilted $\mathbf p$ I held $a\cos\beta$ fixed by raising the voltage:

| $\beta$ | voltage (V) | $R$ at $f$ (Ω) | $R$ at $2f$ (Ω) |
|---|---|---|---|
| 0° | 0.163 | 0 | 24.5 |
| 12.35° | 0.167 | 25.3 | 24.8 |
| 30° | 0.189 | 62.4 | 26.0 |
| 45° | 0.231 | 95.1 | 27.5 |

The second row is the predicted crossing, $\tan\beta_*=0.1794/0.8193$. At 30° the projection predicts $c_{1f}=0.8193\times0.5=0.410$, and the full integration, with its tilted torque, also gives 0.410. The orbit has hardly changed. Its mean $m_z$ is $-0.0027$, against $-0.0033$ from the estimate made at $\mathbf m=\hat{\mathbf x}$.

Q: You said the second harmonic of $c$ falls as $\cos\beta$. Why does the last column rise?

A: Because $R$ is not linear in $c$. Write $c=c_0+\delta$, with $c_0$ the mean, $R_0=R(c_0)$ and $k=\chi/(1+\chi c_0)$. Then

$$R=\frac{R_0}{1+k\delta}\approx R_0(1-k\delta+k^2\delta^2).$$

The square of the fundamental contains $\cos2\omega t$. In $\delta$ the direct $2f$ part has a negative sign, so $-k\delta$ makes it positive, and the two contributions add.

At 45° the integrated mean of $m_x$ is 0.788 (the small-swing formula would give 0.82). This gives $c_0=0.557$, $k=0.281$ and $R_0=551$ Ω. The direct part is $551\times0.281\times0.128=19.8$ Ω, with 0.128 the integrated $c_{2f}$. The mixed part is $551\times0.281^2\times0.581^2/2=7.3$ Ω, with 0.581 the integrated $c_{1f}$. Their sum, 27.1 Ω, accounts for most of the 27.5 Ω; higher harmonics and higher orders in $\delta$ make up the difference. At $\beta=0$ there is no fundamental to mix, and the nonlinearity cannot create one.

Q: What if I tilt the reference but leave the voltage alone?

A: You may lose the oscillation. At 30° and 0.163 V the drive is $1.06\cos30^\circ=0.92$ of threshold, and in the integration the precession dies out. For this drive the rest state becomes stable once $\cos\beta<1/1.06$, that is, beyond about 19°. At $\beta=90^\circ$ the projection would favour the fundamental most, but the driving part of the torque is zero.

Q: Could a fundamental appear although my reference layer is not tilted?

A: Yes. What matters most is the angle between $\mathbf p$ and the axis of the orbit. With $\mathbf p$ along $x$ and the field turned by 5° in the plane, at unchanged voltage, the integration gives 9.0 Ω at $f$ and 23.4 Ω at $2f$. The easy axis holds the moment back, so the rest direction turns by about $5^\circ\times50/60=4.2^\circ$.

Q: Does the same geometry matter if I excite the layer with an alternating current and measure a dc voltage?

A: It matters twice. In linear response, the alternating torque at rest is proportional to $\hat{\mathbf x}\times(\hat{\mathbf x}\times\mathbf p)=-\sin\beta\,\hat{\mathbf y}$, so the swing is proportional to $\sin\beta$. The time average of current times resistance picks out the part of $R$ that oscillates at the drive frequency in phase with the current, which brings another $\sin\beta$. For fixed amplitudes of the current and of $a$, and apart from the slope of $R(c)$, the rectified signal from this torque varies as $\sin^2\beta$ and vanishes in the aligned state.

Q: How far should I trust the ohms for a real pillar?

A: Trust the symmetry more than the amplitudes. One weak assumption is the rigid moment. For a rough exchange stiffness $A=20$ pJ/m, exchange separates the first nonuniform mode by a field $(2A/M_s)k^2$. In an ellipse of this shape with free edges, $k\approx3.7/L$ with $L=80$ nm the long axis, which gives 72 mT. That is comparable with $B_1$, so a 52° swing may not stay uniform. Partial coherence could weaken the lines by an amount this model cannot give. Thermal motion at 300 K, with an rms in-plane angle at rest of $\sqrt{k_BT/(M_sV_{\rm layer}B_1)}=4.8^\circ$ for layer volume $V_{\rm layer}$, would broaden them. Suppose the magnetoresistance falls with bias $V$ as $1/[1+(V/V_h)^2]$, with a rough value $V_h=0.5$ V, while $R_P$ stays fixed. Then 88 % of it remains at 0.189 V, which lowers the 30° fundamental by about 8 % for the same orbit. I also left out the field-like part of the spin torque, which acts as an extra field along $\mathbf p$. With 0.3 times the strength $a$ and either sign, it changes the second harmonic of $R$ by about 10 % at 30° and by about 35 % at 45°. Finally, I assumed a compensated reference layer. An uncompensated one of equal thickness and magnetization would add a stray field of roughly 20 mT at the centre of the free layer, and more towards its edges. Treated as a uniform field opposite to $\mathbf p$, it keeps the symmetry when $\mathbf p$ lies along $x$. With $\mathbf p$ tilted by 30° it turns the rest direction by about 13° away from $\mathbf p$, and the voltage in the table then no longer sustains the precession.

Numbers in the example were calculated in double precision.
